**Local exponent of resistance per length for a fixed-aspect-ratio wire**

For a wire of width $w$, height $aw$ and resistivity $\rho_0(1+C\lambda/w)$, the local exponent of resistance per length is $n=-2-1/(1+w/w^*)$ with $w^*=C\lambda$. Here $\rho_0$ is the bulk resistivity, $\lambda$ the mean free path and $C$ the size-effect coefficient. The program asserts this form, its limits $-2$ and $-3$, and the value $-5/2$ at $w^*$ by symbolic differentiation, and compares the formula with finite differences of $\ln r$. It also asserts that the integrated exponent reproduces a resistance ratio, and that widths $w^*/s$ and $sw^*$ have resistances in the ratio $s^5$. The first-order coefficients for grain boundaries and diffuse walls are extracted from their full integrals and compared with the derived values. For a line with the rough bulk resistivity of platinum and an assumed mean free path of 10 nm, which is probably too long for platinum, $w^*=10$ nm and the output shows the exponent going from $-2.10$ at 90 nm to $-2.67$ at 5 nm. It also sizes neglected effects, of which a 1 nm liner shifts the exponent at 10 nm the most, to $-3.00$.

## Check in Python

```python
# Result under test: a wire of width w and height a*w with resistivity
# rho0*(1 + C*lambda/w) has resistance per length r(w) whose local exponent
# n = d ln r / d ln w equals -2 - 1/(1 + w/wstar), wstar = C*lambda.
# Thus n goes from -2 (wide) to -3 (narrow) and is -5/2 at w = wstar.
# Symbols: rho0 bulk resistivity, lam mean free path, a aspect ratio,
# C size-effect coefficient, refl grain-boundary reflection probability.
# Lengths are in nm, resistivities in ohm nm (1 microohm cm = 10 ohm nm).
import numpy as np
import sympy as sp
from scipy.integrate import quad

rho0_microohm_cm = 11.0
rho0 = 10.0 * rho0_microohm_cm
lam = 10.0
a = 2.0
refl = 0.4
C = 1.5 * refl / (1.0 - refl)      # grain length equal to the width
wstar = C * lam


def resistance(w, coeff=C, mfp=lam, bulk=rho0):
    """Resistance per length in ohm/nm: resistivity over area."""
    height = a * w
    return bulk * (1.0 + coeff * mfp / w) / (w * height)


def slope(func, w, step=1e-3):
    """Central difference of ln func with respect to ln w."""
    up, down = func(w * np.exp(step)), func(w * np.exp(-step))
    return np.log(up / down) / (2.0 * step)


def exponent(w, scale=wstar):
    """Derived closed form of the local exponent."""
    return -2.0 - 1.0 / (1.0 + w / scale)


# Symbolic derivation from the definition
W, L, K, A, P = sp.symbols("w lambda C a rho0", positive=True)
r_sym = P * (1 + K * L / W) / (A * W**2)
n_sym = sp.simplify(W * sp.diff(sp.log(r_sym), W))
assert sp.simplify(n_sym + 2 + 1 / (1 + W / (K * L))) == 0
assert sp.limit(n_sym, W, sp.oo) == -2
assert sp.limit(n_sym, W, 0, "+") == -3
assert sp.simplify(n_sym.subs(W, K * L)) == sp.Rational(-5, 2)
narrow = sp.limit(r_sym * W**3, W, 0, "+")
assert sp.simplify(narrow - K * P * L / A) == 0

# Finite differences, monotonicity and symmetry about wstar
grid = wstar * np.logspace(-3, 3, 61)
numeric = np.array([slope(resistance, w) for w in grid])
assert np.max(np.abs(numeric - exponent(grid))) < 1e-6
assert np.all(np.diff(numeric) > 0)
assert np.max(np.abs(numeric + numeric[::-1] + 5.0)) < 1e-6

# Integrating the exponent must return the resistance ratio
area = quad(lambda x: exponent(np.exp(x)), np.log(5.0), np.log(90.0))[0]
ratio_direct = resistance(90.0) / resistance(5.0)
assert abs(np.exp(area) / ratio_direct - 1.0) < 1e-9
for s in (2.0, 3.0, 7.0):
    ratio = resistance(wstar / s) / resistance(s * wstar)
    assert abs(ratio / s**5 - 1.0) < 1e-12
ratio_two = resistance(wstar / 2.0) / resistance(2.0 * wstar)


# Full grain-boundary integral, of which C is the first-order coefficient
def grain_factor(w):
    alpha = lam / w * refl / (1.0 - refl)
    sigma = 3.0 * quad(lambda c: c**3 / (c + alpha), 0.0, 1.0,
                       epsabs=1e-13, epsrel=1e-12)[0]
    return 1.0 / sigma


def grain_resistance(w):
    return rho0 * grain_factor(w) / (a * w**2)


w_wide, w_tiny = 1e4 * lam, 1e-4 * lam
C_grain = (grain_factor(w_wide) - 1.0) * w_wide / lam
assert abs(C_grain - C) < 1e-3
assert abs(slope(grain_resistance, w_wide) + 2.0) < 1e-3
assert abs(slope(grain_resistance, w_tiny) + 3.0) < 1e-3
prefactor = grain_factor(w_tiny) / (C * lam / w_tiny)
assert abs(prefactor - 8.0 / 9.0) < 1e-3


# Diffuse walls without grain boundaries: average over directions of the
# probability that a straight path back from a random point meets no wall
def wall_factor(w):
    x, g = np.polynomial.legendre.leggauss(160)
    ang, wt = (x + 1.0) * np.pi / 4.0, g * np.pi / 4.0
    theta, phi = np.meshgrid(ang, ang, indexing="ij")
    p = lam * np.sin(theta) * np.cos(phi) / w
    q = lam * np.sin(theta) * np.sin(phi) / (a * w)
    end = 1.0 / np.maximum(p, q)
    decay = np.exp(-np.minimum(end, 600.0))
    i0 = 1.0 - decay
    i1 = 1.0 - decay * (1.0 + end)
    i2 = 2.0 - decay * (end**2 + 2.0 * end + 2.0)
    survive = i0 - (p + q) * i1 + p * q * i2
    weight = 3.0 * np.cos(theta)**2 * np.sin(theta) * 2.0 / np.pi
    return 1.0 / np.einsum("i,j,ij->", wt, wt, weight * survive)


C_wall = 3.0 / 8.0 * (1.0 + 1.0 / a)
wall_slope = (wall_factor(1000.0 * lam) - 1.0) * 1000.0
assert abs(wall_slope - C_wall) < 1e-3

# Liner on both side walls and the bottom, carrying no current
liner = 1.0


def lined_resistance(w):
    core_w, core_h = w - 2.0 * liner, a * w - liner
    return rho0 * (1.0 + C * lam / core_w) / (core_w * core_h)


# Warm operation: rho0 proportional to T, product rho0*lam unchanged
heat = 373.0 / 293.0


def hot_resistance(w):
    return resistance(w, mfp=lam / heat, bulk=rho0 * heat)


# Slow sinusoidal width variation at fixed height
rms = 1.0
phase = 2.0 * np.pi * np.arange(400) / 400
local = wstar + np.sqrt(2.0) * rms * np.sin(phase)
rough = np.mean(rho0 * (1.0 + C * lam / local) / (local * a * wstar))

# Hard-wall transverse modes compared with the area estimate
kF = 10.0
nx = np.arange(1, 200)[:, None] * np.pi / wstar
ny = np.arange(1, 200)[None, :] * np.pi / (a * wstar)
modes = int(np.count_nonzero(nx**2 + ny**2 < kF**2))
modes_area = kF**2 * a * wstar**2 / (4.0 * np.pi)

print(f"Bulk resistivity (rough, Pt): {rho0_microohm_cm:.0f} microohm cm")
print(f"Mean free path (assumed): {lam:.0f} nm")
print(f"Aspect ratio: {a:.0f}; boundary reflection: {refl:.1f}")
print(f"Coefficient C: {C:.3f}; crossover width C*lambda: {wstar:.2f} nm")
print(f"Product rho0*lambda: {rho0 * lam * 1e-18:.2e} ohm m^2")
for w in (90.0, 40.0, 20.0, 10.0, 5.0):
    print(f"w = {w:.0f} nm: rho/rho0 = {1 + C * lam / w:.3f}, "
          f"r = {1000 * resistance(w):.4g} ohm/um, "
          f"exponent = {slope(resistance, w):.3f}")
print(f"r(5 nm)/r(20 nm): {ratio_two:.3f}")
print(f"Width for exponent -2.1: {9 * wstar:.1f} nm "
      f"(computed exponent {slope(resistance, 9 * wstar):.3f})")
print(f"Width for exponent -2.9: {wstar / 9:.2f} nm "
      f"(computed exponent {slope(resistance, wstar / 9):.3f})")
for mfp in (5.0, 20.0):
    val = slope(lambda w: resistance(w, mfp=mfp), 10.0)
    print(f"Exponent at 10 nm if lambda = {mfp:.0f} nm: {val:.3f}")
print("Neglected effects:")
for w in (20.0, 10.0, 5.0):
    print(f"Full grain integral, w = {w:.0f} nm: "
          f"rho/rho0 = {grain_factor(w):.3f}, "
          f"exponent = {slope(grain_resistance, w):.3f}")
print(f"Narrow-limit prefactor, full/linear: {prefactor:.4f}")
print(f"Added C from diffuse walls: {C_wall:.4f} "
      f"(from full integral {wall_slope:.4f})")
print(f"Walls alone at 10 nm, rho/rho0: full {wall_factor(10.0):.3f}, "
      f"linear {1 + C_wall * lam / 10.0:.3f}")
C_sum = C + C_wall
print(f"Grains plus walls: C = {C_sum:.4f}, crossover {C_sum * lam:.1f} nm, "
      f"exponent at 10 nm "
      f"{slope(lambda w: resistance(w, coeff=C_sum), 10.0):.3f}")
for w in (20.0, 10.0):
    print(f"Liner {liner:.0f} nm, w = {w:.0f} nm: r ratio to no liner "
          f"{lined_resistance(w) / resistance(w):.3f}, "
          f"exponent {slope(lined_resistance, w):.3f}")
print(f"At 373 K, w = 10 nm: r ratio to 293 K "
      f"{hot_resistance(10.0) / resistance(10.0):.3f}, "
      f"exponent {slope(hot_resistance, 10.0):.3f}")
print(f"Width variation {rms:.0f} nm rms at 10 nm: r ratio "
      f"{rough / resistance(wstar):.4f}")
print(f"Transverse modes at 10 nm (kF = {kF:.0f} per nm): {modes}, "
      f"area estimate {modes_area:.0f}, "
      f"deficit {100 * (1 - modes / modes_area):.1f} percent")
print("verified")
```

Running it gives:

```
Bulk resistivity (rough, Pt): 11 microohm cm
Mean free path (assumed): 10 nm
Aspect ratio: 2; boundary reflection: 0.4
Coefficient C: 1.000; crossover width C*lambda: 10.00 nm
Product rho0*lambda: 1.10e-15 ohm m^2
w = 90 nm: rho/rho0 = 1.111, r = 7.545 ohm/um, exponent = -2.100
w = 40 nm: rho/rho0 = 1.250, r = 42.97 ohm/um, exponent = -2.200
w = 20 nm: rho/rho0 = 1.500, r = 206.2 ohm/um, exponent = -2.333
w = 10 nm: rho/rho0 = 2.000, r = 1100 ohm/um, exponent = -2.500
w = 5 nm: rho/rho0 = 3.000, r = 6600 ohm/um, exponent = -2.667
r(5 nm)/r(20 nm): 32.000
Width for exponent -2.1: 90.0 nm (computed exponent -2.100)
Width for exponent -2.9: 1.11 nm (computed exponent -2.900)
Exponent at 10 nm if lambda = 5 nm: -2.333
Exponent at 10 nm if lambda = 20 nm: -2.667
Neglected effects:
Full grain integral, w = 20 nm: rho/rho0 = 1.472, exponent = -2.312
Full grain integral, w = 10 nm: rho/rho0 = 1.927, exponent = -2.469
Full grain integral, w = 5 nm: rho/rho0 = 2.826, exponent = -2.634
Narrow-limit prefactor, full/linear: 0.8890
Added C from diffuse walls: 0.5625 (from full integral 0.5627)
Walls alone at 10 nm, rho/rho0: full 1.686, linear 1.562
Grains plus walls: C = 1.5625, crossover 15.6 nm, exponent at 10 nm -2.610
Liner 1 nm, w = 20 nm: r ratio to no liner 1.182, exponent -2.534
Liner 1 nm, w = 10 nm: r ratio to no liner 1.480, exponent -2.997
At 373 K, w = 10 nm: r ratio to 293 K 1.137, exponent -2.440
Width variation 1 nm rms at 10 nm: r ratio 1.0205
Transverse modes at 10 nm (kF = 10 per nm): 1545, area estimate 1592, deficit 2.9 percent
verified
```
